# Coulomb tensor, Hund's exchange and spin-orbit levels of the 4f² configuration: a program that tests the result

```python
# Result under test, for one atomic f shell (l = 3):
#   J = (286 F2 + 195 F4 + 250 F6)/6435, where U = mean of U_mn over all m,n
#   and U - J = mean of (U_mn - J_mn) over m != n;
#   f2 with spin-orbit coupling zeta*sum(l.s) has a J = 4 ground level, mainly 3H,
#   if F2 >= F4 >= F6 > 0, 148 F4/1089 + 2275 F6/184041 > F2/45 and
#   0 < zeta < gap from 3H to the lowest of 3F, 1D, 3P, 1S.
# Symbols: Fk Slater parameters (F0 in the worked example is an effective,
# screened value), c[k][m,n] = <3m|C_k,m-n|3n> with
# C_kq = sqrt(4 pi/(2k+1)) Y_kq, V[a,b,c,d] = <ab|V|cd>. Energies in eV.
from math import factorial, sqrt
import numpy as np
import sympy as sp
from scipy.special import lpmv
from pyscf import gto

KS = (0, 2, 4, 6)
ms = np.arange(-3, 4)
rng = np.random.default_rng(7)

# ---- angular integrals by quadrature from their definition
x, wx = np.polynomial.legendre.leggauss(24)


def theta(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - a) / factorial(l + a))
    f = norm * lpmv(a, l, x)
    return (-1) ** a * f if m < 0 else f


c = {}
for k in KS:
    c[k] = np.zeros((7, 7))
    for m in range(-3, 4):
        for n in range(-3, 4):
            if abs(m - n) <= k:
                f = theta(3, m) * theta(k, m - n) * theta(3, n)
                c[k][m + 3, n + 3] = sqrt(2 / (2 * k + 1)) * np.sum(wx * f)


def ladder(m):
    return sqrt(12 - m * (m + 1))


# ladder recursion that generates off-diagonal angular integrals
for k in KS[1:]:
    for q in range(0, k):
        for m in range(-3, 3 - q):
            left = sqrt(k * (k + 1) - q * (q + 1)) * c[k][m + q + 4, m + 3]
            right = (ladder(m + q) * c[k][m + q + 3, m + 3]
                     - ladder(m) * c[k][m + q + 4, m + 4])
            assert abs(left - right) < 1e-11

msum = ms[:, None] + ms[None, :]
conserve = msum[:, :, None, None] == msum[None, None, :, :]
unit_tensor = {k: np.einsum('ac,db->abcd', c[k], c[k]) * conserve for k in KS}


def tensor(F):
    return sum(F[k] * unit_tensor[k] for k in KS)


def rotate(V, T):
    return np.einsum('ma,nb,mnop,oc,pd->abcd', T.conj(), T.conj(), V, T, T,
                     optimize=True)


# ---- unitary matrix from complex to real harmonics
T_real = np.zeros((7, 7), complex)
T_real[3, 3] = 1
for a in (1, 2, 3):
    T_real[3 - a, 3 + a] = 1 / sqrt(2)
    T_real[3 + a, 3 + a] = (-1) ** a / sqrt(2)
    T_real[3 - a, 3 - a] = 1j / sqrt(2)
    T_real[3 + a, 3 - a] = -1j * (-1) ** a / sqrt(2)

# ---- tensor against direct Coulomb integrals of a Gaussian f shell (hartree)
mol = gto.M(atom='H 0 0 0', basis={'H': [[3, [1.0, 1.0]]]}, spin=1, verbose=0)
direct = mol.intor('int2e').reshape(7, 7, 7, 7).transpose(0, 2, 1, 3)
g, wg = np.polynomial.legendre.leggauss(100)
r, wr = 4 * (g + 1), 4 * wg
t, wt = (g + 1) / 2, wg / 2


def radial_sq(s):
    return s ** 6 * np.exp(-2 * s ** 2)


norm_r = np.sum(wr * r ** 2 * radial_sq(r))
outer = wr * r ** 4 * radial_sq(r)
inner = radial_sq(r[:, None] * t[None, :])
F_gauss = {k: 2 * np.sum(outer[:, None] * inner * (wt * t ** (k + 2)))
           / norm_r ** 2 for k in KS}
tensor_error = np.max(np.abs(rotate(tensor(F_gauss), T_real) - direct))
assert tensor_error < 1e-9
assert F_gauss[2] > F_gauss[4] > F_gauss[6] > 0


# ---- averages that define U and J
def averages(V):
    direct_mn = np.einsum('abab->ab', V).real
    exchange_mn = np.einsum('abba->ab', V).real
    U = direct_mn.mean()
    parallel = np.sum(direct_mn - exchange_mn) / 42
    off_exchange = (exchange_mn.sum() - np.trace(exchange_mn)) / 42
    return U, U - parallel, off_exchange


z = sp.symbols('z')
weight_k = {k: sp.integrate(sp.expand(sp.legendre(3, z) ** 2 * sp.legendre(k, z)),
                            (z, -1, 1)) / 2 for k in KS}
J_coef = {2: sp.Rational(286, 6435), 4: sp.Rational(195, 6435),
          6: sp.Rational(250, 6435)}
for k in KS[1:]:
    assert sp.Rational(7, 6) * weight_k[k] == J_coef[k]
    assert abs(averages(unit_tensor[k])[1] - float(J_coef[k])) < 1e-12
for k in KS:
    assert abs(np.sum(c[k] ** 2) - 49 * float(weight_k[k])) < 1e-11

F = {0: 6.0, 2: 9.0, 4: 6.0, 6: 4.5}
zeta = 0.1
V = tensor(F)
U_avg, J_avg, exch_complex = averages(V)
J_formula = (286 * F[2] + 195 * F[4] + 250 * F[6]) / 6435
assert abs(U_avg - F[0]) < 1e-11 and abs(J_avg - J_formula) < 1e-11
exch_real = averages(rotate(V, T_real))[2]
Q = np.linalg.qr(rng.normal(size=(7, 7)) + 1j * rng.normal(size=(7, 7)))[0]
assert abs(averages(rotate(V, Q))[1] - J_formula) < 1e-11
assert abs(exch_real - J_formula) > 0.01 and abs(exch_real - exch_complex) > 0.01

# ---- complete antisymmetric two-electron space
pairs = [(a, b) for a in range(14) for b in range(a + 1, 14)]
B = np.zeros((196, len(pairs)))
for i, (a, b) in enumerate(pairs):
    B[14 * a + b, i] = 1 / sqrt(2)
    B[14 * b + a, i] = -1 / sqrt(2)
I2, I7, I14 = np.eye(2), np.eye(7), np.eye(14)


def two_electron(h):
    return B.T @ (np.kron(h, I14) + np.kron(I14, h)) @ B


def squared(hz, hp):
    Z, P = two_electron(hz), two_electron(hp)
    return Z @ Z + (P @ P.T + P.T @ P) / 2


lz = np.diag(ms.astype(float))
lp = np.diag([ladder(m) for m in range(-3, 3)], -1)
sz, s_up = np.diag([0.5, -0.5]), np.array([[0.0, 1.0], [0.0, 0.0]])
Lz, Lp = np.kron(lz, I2), np.kron(lp, I2)
Sz, Sp = np.kron(I7, sz), np.kron(I7, s_up)
L2, S2, J2 = squared(Lz, Lp), squared(Sz, Sp), squared(Lz + Sz, Lp + Sp)
SO = two_electron(Lz @ Sz + (Lp @ Sp.T + Lp.T @ Sp) / 2)
coulomb_k = {k: B.T @ np.einsum('abcd,st,uv->asbuctdv', unit_tensor[k], I2, I2
                                ).reshape(196, 196) @ B for k in KS}


def coulomb(F):
    return sum(F[k] * coulomb_k[k] for k in KS)


terms = {'3H': (1, 5), '3F': (1, 3), '1G': (0, 4), '1D': (0, 2),
         '1I': (0, 6), '3P': (1, 1), '1S': (0, 0)}
ew, ev = np.linalg.eigh(L2 + 100 * S2)
proj, coef = {}, {}
for name, (S, L) in terms.items():
    vec = ev[:, np.abs(ew - L * (L + 1) - 100 * S * (S + 1)) < 1e-6]
    size = (2 * S + 1) * (2 * L + 1)
    assert vec.shape[1] == size
    proj[name] = vec @ vec.T
    coef[name] = {}
    for k in KS:
        e = np.trace(proj[name] @ coulomb_k[k]) / size
        assert np.max(np.abs(coulomb_k[k] @ proj[name] - e * proj[name])) < 1e-10
        coef[name][k] = e
assert abs(sum(np.trace(p) for p in proj.values()) - 91) < 1e-9


# ---- diagonal sums at fixed M_L against the diagonalized term energies
def diagonal_sum(k, M, sign):
    total = 0.0
    for m in range(-3, 4):
        n = M - m
        if -3 <= n < m:
            total += (c[k][m + 3, m + 3] * c[k][n + 3, n + 3]
                      + sign * c[k][m + 3, n + 3] ** 2)
        if n == m and sign > 0:
            total += c[k][m + 3, m + 3] ** 2
    return total


for k in KS:
    for sign, chain in ((-1, (('3H', 5), ('3F', 3), ('3P', 1))),
                        (1, (('1I', 6), ('1G', 4), ('1D', 2), ('1S', 0)))):
        previous = 0.0
        for name, M in chain:
            now = diagonal_sum(k, M, sign)
            assert abs(now - previous - coef[name][k]) < 1e-10
            previous = now


def term_energies(F):
    return {n: sum(F[k] * coef[n][k] for k in KS) for n in terms}


E = term_energies(F)
triplet_mean = (11 * E['3H'] + 7 * E['3F'] + 3 * E['3P']) / 21
assert abs(triplet_mean - (F[0] - J_formula)) < 1e-10

# ---- levels with definite J and their term weights
jw, jv = np.linalg.eigh(J2)
J_basis = {J: jv[:, np.abs(jw - J * (J + 1)) < 1e-6] for J in range(7)}


def levels(H):
    out = []
    for J, basis in J_basis.items():
        d = 2 * J + 1
        w, v = np.linalg.eigh(basis.T @ H @ basis)
        for i in range(0, len(w), d):
            assert w[i + d - 1] - w[i] < 1e-8 * (1 + np.max(np.abs(w)))
            vec = basis @ v[:, i:i + d]
            share = {n: np.sum(vec * (proj[n] @ vec)) / d for n in terms}
            out.append((w[i], J, share))
    return sorted(out, key=lambda row: row[0])


# spin-orbit shifts inside 3H and the couplings in the J = 4 block
shift = {}
P4 = J_basis[4] @ J_basis[4].T
for J, expected in ((4, -3.0), (5, -0.5), (6, 2.5)):
    PJ = J_basis[J] @ J_basis[J].T
    shift[J] = np.trace(PJ @ proj['3H'] @ SO) / (2 * J + 1)
    assert abs(shift[J] - expected) < 1e-10


def coupling_sq(n1, n2):
    return np.trace(P4 @ proj[n1] @ SO @ proj[n2] @ SO) / 9


HG, GF, HF = (coupling_sq('3H', '1G'), coupling_sq('1G', '3F'),
              coupling_sq('3H', '3F'))
assert abs(HG - 10 / 3) < 1e-10 and abs(GF - 11 / 3) < 1e-10 and abs(HF) < 1e-10

# lower bounds of the spin-orbit energy for each J, in units of zeta
for J, basis in J_basis.items():
    lowest = np.linalg.eigvalsh(basis.T @ SO @ basis)[0]
    assert abs(lowest - (-4.0 if J in (0, 2, 4) else -0.5)) < 1e-9
jj_weight = [row for row in levels(SO) if row[1] == 4][0][2]['3H']
assert abs(jj_weight - 110 / 147) < 1e-9


def gap_to_others(e):
    return min(e[n] for n in ('3F', '1D', '3P', '1S')) - e['3H']


# ---- freely chosen Slater parameters, not all reachable from one R(r):
# term order, ground J and weight bound
count_H = count_G = 0
for trial in range(160):
    f2 = rng.uniform(2, 12)
    f4 = f2 * rng.uniform(0.02, 1)
    f6 = f4 * rng.uniform(0.02, 1)
    Fr = {0: 0.0, 2: f2, 4: f4, 6: f6}
    margin = 148 * f4 / 1089 + 2275 * f6 / 184041 - f2 / 45
    if abs(margin) < 1e-5:
        continue
    HC = coulomb(Fr)
    w = np.linalg.eigvalsh(HC)
    degeneracy = int(np.sum(w - w[0] < 1e-8))
    assert degeneracy == (33 if margin > 0 else 9)
    if margin < 0:
        count_G += 1
        continue
    count_H += 1
    z_in = gap_to_others(term_energies(Fr)) * rng.uniform(0.02, 0.98)
    assert levels(HC + z_in * SO)[0][1] == 4
    z_any = 10 ** rng.uniform(-2, 2)
    low4 = [row for row in levels(HC + z_any * SO) if row[1] == 4][0]
    assert low4[2]['3H'] > 110 / 147 - 1e-8
assert count_H > 20 and count_G > 5

# ---- worked example
spectrum = levels(coulomb(F) + zeta * SO)
ground = spectrum[0]
assert len(spectrum) == 13 and ground[1] == 4
assert max(ground[2], key=ground[2].get) == '3H'
a, b = zeta * sqrt(10 / 3), zeta * sqrt(11 / 3)
block = np.array([[E['3H'] - 3 * zeta, a, 0], [a, E['1G'], b],
                  [0, b, E['3F'] + 1.5 * zeta]])
full4 = [row[0] for row in spectrum if row[1] == 4]
assert np.max(np.abs(np.linalg.eigvalsh(block) - full4)) < 1e-9
Delta = gap_to_others(E)
assert 0 < zeta < Delta

# ---- output
print('Inputs (eV): F0, F2, F4, F6, zeta =', *[F[k] for k in KS], zeta)
print('w_k for k=0,2,4,6:', *[weight_k[k] for k in KS])
scales = {2: 15.0, 4: 33.0, 6: 429 / 5}
pair_list = [(3, 2), (3, 1), (3, 0), (3, -1), (3, -2), (3, -3),
             (2, 1), (2, 0), (2, -1), (2, -2), (1, 0), (1, -1)]
print('Scales s_k for k=2,4,6: 15, 33, 429/5')
for k in KS[1:]:
    diag = [c[k][m + 3, m + 3] * scales[k] for m in (3, 2, 1, 0)]
    assert np.max(np.abs(np.array(diag) - np.round(diag))) < 1e-9
    print(f's_k c^k(m,m), k={k}, m=3,2,1,0:', *[int(round(v)) for v in diag])
print('Pairs (m,n):', *[f'({m},{n})' for m, n in pair_list])
for k in KS[1:]:
    sq = [(c[k][m + 3, n + 3] * scales[k]) ** 2 for m, n in pair_list]
    assert np.max(np.abs(np.array(sq) - np.round(sq))) < 1e-8
    print(f's_k^2 c^k(m,n)^2, k={k}:', *[int(round(v)) for v in sq])
print(f'Gaussian f shell, largest tensor error: {tensor_error:.1e} hartree')
print(f'U = {U_avg:.4f} eV, J = {J_avg:.4f} eV, U-J = {U_avg - J_avg:.4f} eV')
print(f'Mean exchange m!=n, complex orbitals: {exch_complex:.4f} eV')
print(f'Mean exchange m!=n, tesseral harmonics: {exch_real:.4f} eV')
print('Term: coefficients of F2/225, F4/1089, 25*F6/184041; E-F0 (eV)')
for n in terms:
    ints = [coef[n][k] * scales[k] ** 2 for k in KS[1:]]
    assert np.max(np.abs(np.array(ints) - np.round(ints))) < 1e-7
    print(f' {n}:', *[int(round(v)) for v in ints], f'; {E[n] - F[0]:.4f}')
print(f'Triplet average minus F0: {triplet_mean - F[0]:.4f} eV')
print(f'Gap 1G-3H: {E["1G"] - E["3H"]:.4f} eV; Delta: {Delta:.4f} eV')
print('3H shifts / zeta, J=4,5,6:', *[f'{shift[J]:.2f}' for J in (4, 5, 6)])
print(f'Squared couplings / zeta^2: 3H4-1G4 {HG:.4f}, 1G4-3F4 {GF:.4f}')
print('J=4 matrix minus F0 (eV), order 3H, 1G, 3F:')
for row in block - F[0] * np.eye(3):
    print('  ', *[f'{v:.4f}' for v in row])
print(f'Ground energy minus F0: {ground[0] - F[0]:.4f} eV')
print(f'First-order 3H4 energy minus F0: {block[0, 0] - F[0]:.4f} eV')
print('Ground weights:', *[f'{n} {ground[2][n]:.4f}' for n in ('3H', '1G', '3F')])
print(f'Smallest possible 3H weight, 110/147: {jj_weight:.4f}')
print('Level: energy above ground (eV), weight of leading term')
for e, J, share in spectrum:
    n = max(share, key=share.get)
    print(f' {n}{J}: {e - ground[0]:.4f}, {share[n]:.4f}')
print(f'Random cases: 3H lowest {count_H}, 1G lowest {count_G}')
print('success')
```

It prints:

```
Inputs (eV): F0, F2, F4, F6, zeta = 6.0 9.0 6.0 4.5 0.1
w_k for k=0,2,4,6: 1/7 4/105 2/77 100/3003
Scales s_k for k=2,4,6: 15, 33, 429/5
s_k c^k(m,m), k=2, m=3,2,1,0: -5 0 3 4
s_k c^k(m,m), k=4, m=3,2,1,0: 3 -7 1 6
s_k c^k(m,m), k=6, m=3,2,1,0: -1 6 -15 20
Pairs (m,n): (3,2) (3,1) (3,0) (3,-1) (3,-2) (3,-3) (2,1) (2,0) (2,-1) (2,-2) (1,0) (1,-1)
s_k^2 c^k(m,n)^2, k=2: 25 10 0 0 0 0 15 20 0 0 2 24
s_k^2 c^k(m,n)^2, k=4: 30 54 63 42 0 0 32 3 14 70 15 40
s_k^2 c^k(m,n)^2, k=6: 7 28 84 210 462 924 105 224 378 504 350 420
Gaussian f shell, largest tensor error: 1.3e-14 hartree
U = 6.0000 eV, J = 0.7566 eV, U-J = 5.2434 eV
Mean exchange m!=n, complex orbitals: 0.6430 eV
Mean exchange m!=n, tesseral harmonics: 0.5788 eV
Term: coefficients of F2/225, F4/1089, 25*F6/184041; E-F0 (eV)
 3H: -25 -51 -13 ; -1.2889
 3F: -10 -33 -286 ; -0.7566
 1G: -30 97 78 ; -0.6179
 1D: 19 -99 715 ; 0.6516
 1I: 25 9 1 ; 1.0502
 3P: 45 33 -1287 ; 1.1951
 1S: 60 198 1716 ; 4.5399
Triplet average minus F0: -0.7566 eV
Gap 1G-3H: 0.6711 eV; Delta: 0.5323 eV
3H shifts / zeta, J=4,5,6: -3.00 -0.50 2.50
Squared couplings / zeta^2: 3H4-1G4 3.3333, 1G4-3F4 3.6667
J=4 matrix minus F0 (eV), order 3H, 1G, 3F:
   -1.5889 0.1826 0.0000
   0.1826 -0.6179 0.1915
   0.0000 0.1915 -0.6066
Ground energy minus F0: -1.6233 eV
First-order 3H4 energy minus F0: -1.5889 eV
Ground weights: 3H 0.9646 1G 0.0342 3F 0.0012
Smallest possible 3H weight, 110/147: 0.7483
Level: energy above ground (eV), weight of leading term
 3H4: 0.0000, 0.9646
 3H5: 0.2844, 1.0000
 3H6: 0.5772, 0.9966
 3F2: 0.6298, 0.9776
 3F3: 0.8167, 1.0000
 3F4: 0.8397, 0.5268
 1G4: 1.2168, 0.5157
 1D2: 2.2413, 0.8783
 1I6: 2.6807, 0.9966
 3P0: 2.6839, 0.9902
 3P1: 2.7684, 1.0000
 3P2: 2.9390, 0.8993
 1S0: 6.1977, 0.9902
Random cases: 3H lowest 136, 1G lowest 24
success
```
